Dear colleague,

The first argument in this letter is wrong, and so is its answer: it takes the area gain of a grainy silicon electrode for its capacitance gain. I set it out so that you can see what gives it away and which line fails. Then I replace that line and bracket the true gain for flattened grains with a contact angle of 60$^\circ$.

Take the deposited silicon as an infinite hexagonal array of equal spherical caps that touch their neighbours and stand on a flat silicon floor, $z=0$. The spheres have radius $R$, and the contact angle $\theta$ is measured inside the grain, so a cap has footprint radius $a=R\sin\theta$ and height $H=R(1-\cos\theta)$. Grains and floor form the lower electrode. The dielectric is conformal, by which I mean that it fills all points within a distance $t$ of that electrode, and the upper electrode fills the space above it. Both electrodes are ideal conductors; the dielectric has a uniform permittivity $\varepsilon$ and carries no charge.

I count areas and the capacitance $C$ per hexagonal cell, whose plan area is $A_0$. The area gain $G$ is the exposed silicon surface of a cell divided by $A_0$. The capacitance gain compares $C$ with a flat capacitor of the same dielectric thickness:
\begin{equation}
g=\frac{C}{\varepsilon A_0/t}.
\end{equation}
For the numbers I assume $a=25$~nm and $t=10$~nm, which give $R=28.9$~nm and $H=14.4$~nm. All results belong to this model, and $\varepsilon$ cancels from them.

\paragraph{The wrong attempt.}
A cap has the curved area $2\pi RH$ and hides a disc of floor of area $\pi a^2$. Since $a^2=2RH-H^2$, each grain adds $\pi H^2$ to its cell, and $G=1+\pi H^2/A_0$. For $\theta\le 90^\circ$ the grains touch at their rims, the pitch is $2a$ and $A_0=2\sqrt3\,a^2$. For $\theta\ge 90^\circ$ they touch at their equators, the pitch is $2R$ and $A_0=2\sqrt3\,R^2$. With $H/a=\tan(\theta/2)$ this gives
\begin{equation}\label{eq:G}
G=\begin{cases}
1+\dfrac{\pi}{2\sqrt3}\tan^2\dfrac{\theta}{2}, & \theta\le 90^\circ,\\[2ex]
1+\dfrac{\pi}{2\sqrt3}\,(1-\cos\theta)^2, & \theta\ge 90^\circ.
\end{cases}
\end{equation}
The branches meet at the hemisphere value 1.91, which undercut grains exceed. Our flattened grains have $G=1.302$.

The attempt treats each element $\mathrm{d}A$ of the silicon surface as a small plate capacitor with gap $t$,
\begin{equation}\label{eq:bad}
\mathrm{d}C=\frac{\varepsilon\,\mathrm{d}A}{t}\qquad\text{(wrong)},
\end{equation}
and adds the elements in parallel:
\begin{equation}\label{eq:badresult}
C=\frac{\varepsilon GA_0}{t},\qquad g=G=1.302\qquad\text{(wrong)}.
\end{equation}
It promises you 30.2\% more capacitance than a flat electrode.

\paragraph{The symptom.}
The gain in \eqref{eq:badresult} does not depend on $t$: it survives however deeply the grains are buried. Test this against the theorem that enlarging an electrode cannot lower the capacitance. The lower electrode contains the half-space $z\le0$ and lies within $z\le H$. The upper electrode contains the half-space $z\ge t+H$ and lies within $z\ge t$. For $t>H$ our capacitor therefore lies between two flat ones, with gaps $t+H$ and $t-H$:
\begin{equation}\label{eq:sandwich}
\frac{t}{t+H}\le g\le\frac{t}{t-H}.
\end{equation}
Both sides tend to 1 as $t$ grows. The wrong answer breaks through the ceiling once $t>HG/(G-1)$, which is 62.2~nm for our grains. Beyond that thickness it gives more capacitance than you would get by filling the valleys with conductor up to the grain tops. In a series of dielectric thicknesses on identical grains, the product $Ct$ must approach the flat value $\varepsilon A_0$, whereas \eqref{eq:badresult} holds it fixed at $G$ times that value.

\paragraph{The faulty line.}
Equation~\eqref{eq:G} is correct as geometry; the fault is \eqref{eq:bad}. That line gives each surface element its own prism of dielectric, with constant cross-section and length $t$, ending on the upper electrode. In the neck between two grains the prisms run into each other, and the same dielectric is counted more than once.

To see how much is lost, take $\theta<90^\circ$ from here on and follow the surface at distance $s$ from the silicon, whose area per cell I call $A(s)$. It consists of the plane $z=s$ and of spheres of radius $R+s$ about the original centres. The top of each sphere and the plane rise by the same amount, so the enlarged cap still has height $H$, while its footprint radius $b$ obeys
\begin{equation}
b^2=(R+s)^2-(R\cos\theta+s)^2=a^2+2Hs.
\end{equation}
If it stayed whole, this cap would again add $\pi H^2$. But the cell walls stand at distance $a$ from the axis, so for $s>0$ the cap crosses them, and the parts beyond are buried in the coating of the neighbours. These sloping parts have more area than their projections, and hence
\begin{equation}\label{eq:shrink}
A(s)<A(0)=GA_0\qquad(s>0).
\end{equation}
The last of the flat floor disappears when $b$ reaches the cell corner at $2a/\sqrt3$, that is, at
\begin{equation}
s_*=\frac{a^2}{6H}.
\end{equation}
Here $s_*=7.22$~nm, so our dielectric has filled the necks and closed over the floor.

For $t\ge s_*$, at distance $r$ from the axis of a grain, the lower and upper electrode surfaces are
\begin{equation}
\begin{aligned}
z_0(r)&=\begin{cases}\sqrt{R^2-r^2}-R\cos\theta, & r\le a,\\ 0, & r>a,\end{cases}\\
z_1(r)&=\sqrt{(R+t)^2-r^2}-R\cos\theta.
\end{aligned}
\end{equation}
A circle of radius $r$ lies inside the cell over the angle $\omega=2\pi$ for $r\le a$, and over $\omega=2\pi-12\arccos(a/r)$ from there to the corner. With a prime for the derivative of a function with respect to its radial argument, the upper electrode has the area
\begin{equation}\label{eq:outer}
A(t)=\int_0^{2a/\sqrt3}\omega\,r\sqrt{1+z_1'^2}\;\mathrm{d}r=1.153\,A_0 .
\end{equation}
Projecting this surface back along the radii of the spheres shrinks it by the factor $R^2/(R+t)^2$. The result is the part of the silicon whose normals, continued for a length $t$, end on the upper electrode. It makes up 49\% of the silicon surface, while \eqref{eq:bad} credits all of it with such a path.

\paragraph{The mended derivation.}
Replace \eqref{eq:bad} by Dirichlet's principle,
\begin{equation}\label{eq:dirichlet}
C=\varepsilon\,\min_V\int|\nabla V|^2\,\mathrm{d}^3x ,
\end{equation}
where the integral covers the dielectric of one cell, and $V$ runs over continuous, piecewise smooth functions with the period of the array that equal 0 on the lower electrode and 1 on the upper one. Any such function gives an upper bound. Take first $V=s/t$, with $s$ the distance from the silicon. Since $|\nabla s|=1$ and a shell has volume $A(s)\,\mathrm{d}s$, the inequality \eqref{eq:shrink} yields
\begin{equation}\label{eq:sign}
g\le\frac{1}{tA_0}\int_0^tA(s)\,\mathrm{d}s<G .
\end{equation}
This fixes the sign of the error: for these flattened grains the area gain overstates the capacitance gain at every thickness.

For its size we need a sharper ceiling, and a floor. Let $h=z_1-z_0$ be the vertical gap and $\xi=(z-z_0)/h$ the fractional height in it, and try
\begin{equation}
V=\xi-\lambda f\,\xi(1-\xi),\qquad f=(r/a)^6 .
\end{equation}
For positive $\lambda$ the second term moves the potential drop in the necks towards the upper electrode. The exponent 6 is my choice, and the bound holds whichever is chosen. Since $V$ depends on $r$ and $z$ alone, it joins continuously to its mirror image across each cell wall. Write $p=-(z_0'+z_1')/2$, $q=(z_1'-z_0')/2$ and $\eta=1-2\xi$. Then
\begin{equation}
\frac{\partial V}{\partial z}=\frac{1-\lambda f\eta}{h},\qquad
\frac{\partial V}{\partial r}=\frac{(1-\lambda f\eta)(p+q\eta)}{h}-\lambda f'\,\frac{1-\eta^2}{4}.
\end{equation}
Squaring and integrating across the gap gives $e_0-\lambda e_1+\lambda^2e_2$, with
\begin{equation}
\begin{aligned}
e_0&=\frac{1+p^2+q^2/3}{h},\qquad e_1=\frac{4fpq}{3h}+\frac{f'p}{3},\\
e_2&=\frac{f^2}{h}\left(\frac{1+p^2}{3}+\frac{q^2}{5}\right)+\frac{ff'q}{15}+\frac{hf'^2}{30}.
\end{aligned}
\end{equation}
After integration over the cell the minimum lies at $\lambda=E_1/(2E_2)$, and
\begin{equation}\label{eq:upper}
g\le g_+=E_0-\frac{E_1^2}{4E_2},\qquad
E_k=\frac{t}{A_0}\int_0^{2a/\sqrt3}\omega\,r\,e_k\,\mathrm{d}r .
\end{equation}

For the floor, divide the dielectric into thin tubes that join the electrodes without overlapping. Keep in \eqref{eq:dirichlet} the component of the gradient along each tube, drop the others, and minimise in each tube separately. Neither step can raise the minimum. A tube with cross-section $S(l)$ at distance $l$ along it then contributes $\varepsilon/\int\mathrm{d}l/S$, and the sum of the contributions is a lower bound on $C$. This is the parallel sum of the wrong attempt, with each piece of dielectric now used once.

Measure the azimuth $\varphi$ from the direction of a neighbour. The cell consists of twelve equivalent sectors, and in the sector $0\le\varphi\le\pi/6$ the wall is at $w=a/\cos\varphi$. At fixed $\varphi$, join the lower surface at radius $r$ by a straight line to the upper surface at radius
\begin{equation}
r_1=\frac{\kappa r}{\left[1+(\kappa^6-1)(r/w)^6\right]^{1/6}},\qquad \kappa=1+\frac{t}{R}.
\end{equation}
These lines approach the normals near the axis and are vertical at the wall; $r_1$ rises steadily from 0 to $w$ and satisfies $r\le r_1\le\kappa r$. A line therefore has run $\Delta r=r_1-r\ge0$, rise $\Delta z=z_1(r_1)-z_0(r)>0$ and length $L=\sqrt{\Delta r^2+\Delta z^2}$. The lines starting at $r$ and $r+\mathrm{d}r$ have the perpendicular separation $m_0\,\mathrm{d}r/L$ at the bottom and $m_1\,\mathrm{d}r/L$ at the top, where
\begin{equation}
m_0=\Delta z-z_0'(r)\,\Delta r,\qquad
m_1=\frac{\mathrm{d}r_1}{\mathrm{d}r}\left[\Delta z-z_1'(r_1)\,\Delta r\right].
\end{equation}
Neither surface rises outwards, so both quantities are positive and the lines do not cross. At the fraction $\tau$ of its length a tube has the cross-section
\begin{equation}
\begin{aligned}
S&=\left[(1-\tau)r+\tau r_1\right]\left[(1-\tau)m_0+\tau m_1\right]\frac{\mathrm{d}r\,\mathrm{d}\varphi}{L}\\
&\ge\left[(1-\tau)\sqrt{rm_0}+\tau\sqrt{r_1m_1}\right]^2\frac{\mathrm{d}r\,\mathrm{d}\varphi}{L},
\end{aligned}
\end{equation}
by the Cauchy--Schwarz inequality. The inverse square of the last bracket integrates over $0\le\tau\le1$ to $1/\sqrt{rr_1m_0m_1}$. With $\mathrm{d}l=L\,\mathrm{d}\tau$, the sum over the tubes gives
\begin{equation}\label{eq:lower}
g\ge g_-=\frac{12\,t}{A_0}\int_0^{\pi/6}\mathrm{d}\varphi\int_0^{w}\frac{\sqrt{rr_1m_0m_1}}{L^2}\,\mathrm{d}r .
\end{equation}
The bounds \eqref{eq:upper} and \eqref{eq:lower} hold for ideal conductors and a conformal dielectric with $\theta<90^\circ$ and $t\ge s_*$. They depend on $\theta$ and $t/a$ alone.

\paragraph{The size of the error.}
At $\theta=60^\circ$ and $t/a=0.40$, numerical integration gives $E_0=1.222$, $E_1=0.282$ and $E_2=0.203$, so that $\lambda=0.69$. Together with \eqref{eq:lower}, this brackets the capacitance gain:
\begin{equation}
1.028\le g\le 1.124,\qquad\text{against}\qquad G=1.302.
\end{equation}
The wrong attempt overstates the capacitance by between 16\% and 27\%. Of the promised increase of 30.2\% over a flat electrode, less than half is there: the true increase lies between 2.8\% and 12.4\%. Putting the area of the upper electrode into \eqref{eq:bad} does not repair it either, since $g_+$ lies below the ratio $A(t)/A_0$ found in \eqref{eq:outer}.

The slip also corrupts the inverse problem. If you read the capacitance gain of this structure as an area gain and solved the first branch of \eqref{eq:G} for the contact angle, you would find a value between 20$^\circ$ and 41$^\circ$ for grains whose angle is 60$^\circ$.